# Border-trap admittance through a gate oxide and its accumulation-capacitance dispersion: test program

```python
"""Border traps in a gate oxide: frequency dispersion of accumulation capacitance.

Result under test: the complex capacitance c = Y/(j omega) seen from depth x obeys
    dc/dx = -c^2/eps + qN L(omega tau),   c(0) = C_s,
    L(s) = ln(1 + j s)/(j s),   tau(x) = tau0 exp(2 kappa x),
and the gate measures c(t_ox) = C - j G/omega.
Symbols: x depth from the semiconductor (nm); eps oxide permittivity
(uF/cm2 nm); qN trap capacitance per area and depth (uF/cm2/nm); C_s
semiconductor capacitance (uF/cm2); kappa decay constant (1/nm);
tau capture time (s); v small-signal potential relative to the channel.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

q = const.e
thickness = 5.0             # nm
eps_rel = 8.0
C_s = 2.5                   # uF/cm2
trap_density = 5e19         # 1/(cm3 eV)
tau0 = 1e-10                # s
barrier = 2.0               # eV, oxide band edge above the Fermi level
mass_ratio = 0.25
temperature = 300.0         # K

eps = eps_rel * const.epsilon_0 * 1e11       # F/m -> uF/cm2 nm
qN = q * trap_density * 0.1                  # F/cm3 -> uF/cm2/nm
k_unit = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar * 1e-9
kappa = k_unit * np.sqrt(barrier)
C_ox = eps / thickness
screening = np.sqrt(eps / qN)
kT = const.k * temperature / q               # eV


def trap_response(s):
    """L(s), written with real functions to avoid cancellation."""
    return np.arctan(s) / s - 1j * np.log1p(s * s) / (2 * s)


def tau_flat(x):
    return tau0 * np.exp(2 * kappa * x)


def integrate(source, start=C_s):
    """RK4 for c' = -c^2/eps + source; source holds nodes and midpoints."""
    steps = (source.shape[0] - 1) // 2
    h = thickness / steps
    c = np.zeros(source.shape[1:], dtype=complex) + start
    for i in range(steps):
        a, m, b = source[2 * i], source[2 * i + 1], source[2 * i + 2]
        k1 = a - c * c / eps
        k2 = m - (c + h * k1 / 2) ** 2 / eps
        k3 = m - (c + h * k2 / 2) ** 2 / eps
        k4 = b - (c + h * k3) ** 2 / eps
        c = c + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return c


def phase_grid(freq, steps, tau):
    x = np.linspace(0, thickness, 2 * steps + 1)
    return 2 * np.pi * np.atleast_1d(freq)[None, :] * tau(x)[:, None]


def gate_capacitance(freq, steps=400, tau=tau_flat, start=C_s):
    return integrate(qN * trap_response(phase_grid(freq, steps, tau)), start)


def poisson_charge(freq, gate_side=False, cells=4000):
    """Finite-volume Poisson solution at unit gate potential.
    Returns charge supplied by the channel, and the potential."""
    x = np.linspace(0, thickness, cells + 1)
    h = x[1]
    width = np.full(cells + 1, h)
    width[[0, -1]] = h / 2
    omega = 2 * np.pi * freq
    channel = width * qN * trap_response(omega * tau_flat(x))
    gate = np.zeros(cells + 1, dtype=complex)
    if gate_side:
        near_gate = x > thickness / 2
        channel[near_gate] = 0
        mirrored = width * qN * trap_response(omega * tau_flat(thickness - x))
        gate[near_gate] = mirrored[near_gate]
    bands = np.zeros((3, cells), dtype=complex)
    bands[0, 1:] = -eps / h
    bands[2, :-1] = -eps / h
    bands[1] = 2 * eps / h + channel[:-1] + gate[:-1]
    bands[1, 0] += C_s - eps / h
    rhs = gate[:-1].copy()
    rhs[-1] += eps / h
    v = np.append(solve_banded((1, 1), bands, rhs), 1.0)
    return C_s * v[0] + np.sum(channel * v), v


def time_domain_response(s, amplitude, density_modulation):
    """Step the nonlinear trap rate equation, sum over energy, and return
    the first harmonic per unit drive (drive in units of kT/q)."""
    u = np.linspace(-18, 18, 361)            # (E - E_F)/kT
    boltz = np.exp(u)
    f = 1 / (1 + boltz)
    f_start = f.copy()
    per_cycle, cycles = 400, 14
    dtheta = 2 * np.pi / per_cycle
    harmonic = 0j

    def rates(theta):
        speed = (1 + density_modulation * np.sin(theta)) / s
        return speed, speed * (1 + boltz * np.exp(-amplitude * np.sin(theta)))

    gain, loss = rates(0.0)
    for i in range(1, per_cycle * cycles + 1):
        theta = i * dtheta
        gain_new, loss_new = rates(theta)
        f = (f * (1 - dtheta * loss / 2) + dtheta * (gain + gain_new) / 2) \
            / (1 + dtheta * loss_new / 2)
        gain, loss = gain_new, loss_new
        if i > per_cycle * (cycles - 1):
            harmonic += np.sum(f - f_start) * np.exp(-1j * theta)
    return 2j * harmonic / per_cycle * (u[1] - u[0]) / amplitude


def energy_response(s, slope_energy=None):
    """Energy quadrature; trap density may vary as exp(E/slope_energy)."""
    u = np.linspace(-40, 60, 1001)
    f = 1 / (1 + np.exp(u))
    weight = np.exp(u) * f * f * (u[1] - u[0])
    if slope_energy is not None:
        weight = weight * np.exp(u * kT / slope_energy)
    s = np.asarray(s)
    return np.sum(weight / (1 + 1j * s[..., None] * f), axis=-1)


def following_up_to(x_front):
    """Capacitance with static traps up to x_front and none beyond."""
    c_scr = eps / screening
    th = np.tanh(x_front / screening)
    inner = c_scr * (C_s + c_scr * th) / (c_scr + C_s * th)
    return 1 / (1 / inner + (thickness - x_front) / eps)


# --- trap response: time stepping and energy quadrature against L(s)
response_error = 0.0
for s in (0.5, 3.0):
    stepped = time_domain_response(s, 0.01, 0.02)
    response_error = max(response_error, abs(stepped / trap_response(s) - 1))
assert response_error < 1e-3     # time step and finite drive
s_test = np.array([0.01, 1.0, 100.0])
assert np.allclose(energy_response(s_test), trap_response(s_test), rtol=1e-8)

# --- Riccati integration against the charge from Poisson's equation
freqs = np.array([1e3, 1e4, 1e5, 1e6])
c_gate = gate_capacitance(freqs)
poisson = [poisson_charge(f) for f in freqs]
poisson_error = max(abs(p[0] / c - 1) for p, c in zip(poisson, c_gate))
assert poisson_error < 1e-5      # second-order mesh error

# --- order of the integrator
reference = gate_capacitance(1e4, 3200)[0]
err100 = abs(gate_capacitance(1e4, 100)[0] - reference)
err400 = abs(gate_capacitance(1e4, 400)[0] - reference)
order = np.log(err100 / err400) / np.log(4)
assert 3.5 < order < 4.5

# --- a starting error is multiplied by (v(0)/v(t))^2
dC = 1e-4
damping_fd = (gate_capacitance(1e4, start=C_s + dC)
              - gate_capacitance(1e4, start=C_s - dC))[0] / (2 * dC)
damping = poisson[1][1][0] ** 2
assert abs(damping_fd / damping - 1) < 1e-4

# --- all traps following, all traps frozen
C_static = following_up_to(thickness)
C_frozen = 1 / (1 / C_s + 1 / C_ox)
assert abs(gate_capacitance(1e-12)[0] / C_static - 1) < 1e-5
assert abs(gate_capacitance(1e17)[0] / C_frozen - 1) < 1e-5

# --- moving-front formulas against the full solution
x_front = (1 - np.log(2 * np.pi * freqs * tau0)) / (2 * kappa)
C_front = following_up_to(x_front)
front_error = np.max(np.abs(C_front / c_gate.real - 1))
shift = 10 ** 0.05
slope = (gate_capacitance(freqs / shift).real
         - gate_capacitance(freqs * shift).real) / 0.1
v_front = 1 - c_gate.real * (thickness - x_front) / eps
slope_front = np.log(10) * qN / (2 * kappa) * v_front ** 2
slope_error = np.max(np.abs(slope_front / slope - 1))
loss = -c_gate.imag
loss_error = np.max(np.abs(np.pi / 2 * slope / np.log(10) / loss - 1))
assert front_error < 0.01
assert slope_error < 0.05        # the front has a finite width
assert loss_error < 0.05

# --- control: the same traps with one common capture time
wide = 10.0 ** np.arange(1, 8)
drops = -np.diff(gate_capacitance(wide).real)
single = -np.diff(gate_capacitance(
    wide, tau=lambda x: np.full_like(x, 1 / (2 * np.pi * 1e4))).real)
spread_distributed = drops.max() / drops.min()
spread_single = single.max() / single.min()
assert spread_distributed < 4 and spread_single > 20

# --- neglected effects, as changes of C(1 kHz) - C(1 MHz)
ends = np.array([1e3, 1e6])


def dispersion(c):
    return c[0].real - c[1].real


base = dispersion(gate_capacitance(ends))


def percent(c):
    return 100 * (dispersion(c) / base - 1)


field = 0.2                      # V/nm


def wkb_exponent(x, F):
    return 4 * k_unit / (3 * F) * (barrier ** 1.5 - (barrier - F * x) ** 1.5)


tilt = percent(gate_capacitance(
    ends, tau=lambda x: tau0 * np.exp(wkb_exponent(x, field))))
gate_traps = percent([poisson_charge(f, gate_side=True)[0] for f in ends])
slope_energy = 0.5               # eV
graded = percent(integrate(qN * energy_response(
    phase_grid(ends, 200, tau_flat), slope_energy)))
cs_low = percent(gate_capacitance(ends, start=0.8 * C_s))
cs_high = percent(gate_capacitance(ends, start=1.2 * C_s))
resistance = 5e-3                # ohm cm2
Y = 2j * np.pi * ends * gate_capacitance(ends) * 1e-6
Y_measured = Y / (1 + resistance * Y)
series = percent(Y_measured / (2j * np.pi * ends) * 1e6)
large_drive = 100 * (abs(time_domain_response(3.0, 1.0, 0.0))
                     / abs(trap_response(3.0)) - 1)
attempt_rate = 1e14              # 1/s, generous


def leakage(F):
    sheet = eps * 1e-6 * F / q   # electrons per cm2
    return q * sheet * attempt_rate * np.exp(-wkb_exponent(thickness, F))


G_leak = (leakage(field * 1.01) - leakage(field * 0.99)) \
    / (0.02 * field * thickness)
G_trap = 2 * np.pi * 1e3 * loss[0] * 1e-6
breakdown = 8.0                  # MV/cm, rough

print(f"oxide thickness {thickness:.1f} nm, relative permittivity {eps_rel:.1f}")
print(f"C_s {C_s:.2f} uF/cm2, C_ox {C_ox:.4f} uF/cm2")
print(f"trap density {trap_density:.1e} /(cm3 eV), tau0 {tau0:.1e} s")
print(f"barrier {barrier:.2f} eV, tunnelling mass {mass_ratio:.2f} m_e")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"eps {eps:.4f} uF/cm2 nm, q^2 N {qN:.4f} uF/cm2/nm")
print(f"kappa {kappa:.4f} /nm, front shift per decade "
      f"{np.log(10) / (2 * kappa):.4f} nm")
print(f"trap screening length {screening:.4f} nm")
print(f"all traps frozen: C {C_frozen:.5f} uF/cm2")
print(f"all traps following: C {C_static:.5f} uF/cm2")
for i, f in enumerate(freqs):
    print(f"f {f:.0e} Hz: C {c_gate[i].real:.5f}, G/omega {loss[i]:.5f} uF/cm2")
    print(f"  front depth {x_front[i]:.4f} nm, v(front)/v(gate) {v_front[i]:.4f}")
    print(f"  front-model C {C_front[i]:.5f} uF/cm2")
    print(f"  slope: full {slope[i]:.5f}, front {slope_front[i]:.5f} "
          "uF/cm2 per decade")
for i in range(3):
    drop = c_gate[i].real - c_gate[i + 1].real
    print(f"drop {freqs[i]:.0e} to {freqs[i + 1]:.0e} Hz: {drop:.5f} uF/cm2")
print(f"total drop 1 kHz to 1 MHz {base:.5f} uF/cm2, "
      f"{100 * base / c_gate[-1].real:.2f} % of C(1 MHz)")
print(f"largest front-model error: C {100 * front_error:.3f} %, "
      f"slope {100 * slope_error:.2f} %")
print(f"largest error of loss-slope relation {100 * loss_error:.2f} %")
print(f"trap response, time stepping vs L: relative error {response_error:.1e}")
print(f"Riccati vs Poisson: relative error {poisson_error:.1e}")
print(f"RK4 error at 10 kHz: 100 steps {err100:.1e}, "
      f"400 steps {err400:.1e} uF/cm2")
print(f"observed order {order:.2f}")
print(f"starting-error factor at 10 kHz, modulus {abs(damping):.4f}")
print("largest/smallest decade drop, 10 Hz to 10 MHz:")
print(f"  distributed tau {spread_distributed:.2f}, one tau {spread_single:.1f}")
print("neglected effects, change of total drop:")
print(f"  barrier tilt at {10 * field:.1f} MV/cm: {tilt:+.2f} %")
print(f"  traps near gate follow gate: {gate_traps:+.2f} %")
print(f"  density ~ exp(E/{slope_energy:.1f} eV): {graded:+.2f} %")
print(f"  C_s lower by 20 %: {cs_low:+.2f} %; higher by 20 %: {cs_high:+.2f} %")
print(f"  series resistance {resistance:.0e} ohm cm2: {series:+.2f} %")
print(f"local drive of kT/q at omega tau = 3: |L| changes {large_drive:+.2f} %")
print(f"direct-tunnelling conductance {G_leak:.2e}, trap G(1 kHz) {G_trap:.2e} S/cm2")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm): "
      f"{10 * field / breakdown:.2f}")
print("tests ok")
```

Printed output:

```
oxide thickness 5.0 nm, relative permittivity 8.0
C_s 2.50 uF/cm2, C_ox 1.4167 uF/cm2
trap density 5.0e+19 /(cm3 eV), tau0 1.0e-10 s
barrier 2.00 eV, tunnelling mass 0.25 m_e
temperature 300 K, kT 0.02585 eV
eps 7.0834 uF/cm2 nm, q^2 N 0.8011 uF/cm2/nm
kappa 3.6226 /nm, front shift per decade 0.3178 nm
trap screening length 2.9736 nm
all traps frozen: C 0.90426 uF/cm2
all traps following: C 2.38609 uF/cm2
f 1e+03 Hz: C 1.21882, G/omega 0.04449 uF/cm2
  front depth 2.1090 nm, v(front)/v(gate) 0.5026
  front-model C 1.21498 uF/cm2
  slope: full 0.06504, front 0.06430 uF/cm2 per decade
f 1e+04 Hz: C 1.15723, G/omega 0.03988 uF/cm2
  front depth 1.7912 nm, v(front)/v(gate) 0.4758
  front-model C 1.15371 uF/cm2
  slope: full 0.05832, front 0.05763 uF/cm2 per decade
f 1e+05 Hz: C 1.10188, G/omega 0.03591 uF/cm2
  front depth 1.4734 nm, v(front)/v(gate) 0.4514
  front-model C 1.09865 uF/cm2
  slope: full 0.05252, front 0.05188 uF/cm2 per decade
f 1e+06 Hz: C 1.05194, G/omega 0.03244 uF/cm2
  front depth 1.1556 nm, v(front)/v(gate) 0.4291
  front-model C 1.04897 uF/cm2
  slope: full 0.04747, front 0.04687 uF/cm2 per decade
drop 1e+03 to 1e+04 Hz: 0.06159 uF/cm2
drop 1e+04 to 1e+05 Hz: 0.05535 uF/cm2
drop 1e+05 to 1e+06 Hz: 0.04994 uF/cm2
total drop 1 kHz to 1 MHz 0.16687 uF/cm2, 15.86 % of C(1 MHz)
largest front-model error: C 0.315 %, slope 1.26 %
largest error of loss-slope relation 0.27 %
trap response, time stepping vs L: relative error 1.0e-04
Riccati vs Poisson: relative error 7.1e-09
RK4 error at 10 kHz: 100 steps 2.3e-09, 400 steps 8.8e-12 uF/cm2
observed order 4.01
starting-error factor at 10 kHz, modulus 0.0659
largest/smallest decade drop, 10 Hz to 10 MHz:
  distributed tau 1.71, one tau 29412.4
neglected effects, change of total drop:
  barrier tilt at 2.0 MV/cm: +13.65 %
  traps near gate follow gate: +32.61 %
  density ~ exp(E/0.5 eV): +0.72 %
  C_s lower by 20 %: +8.04 %; higher by 20 %: -6.28 %
  series resistance 5e-03 ohm cm2: +1.97 %
local drive of kT/q at omega tau = 3: |L| changes -0.59 %
direct-tunnelling conductance 2.58e-05, trap G(1 kHz) 2.80e-04 S/cm2
field / rough breakdown field (8 MV/cm): 0.25
tests ok
```
